# Klein's Mean Pair-Creation Energy from Uniformly Filled Parabolic Bands: a numerical check

```python
"""
Result under test: mean pair-creation energy = (14/5) * gap, without phonons,
if residual electrons and holes uniformly fill parabolic-band momentum space
up to kinetic energy 1.5 * gap.

Symbols: gap = band gap; kinetic energy is measured from each band edge;
mass = effective mass / free-electron mass; alpha = nonparabolicity in
K * (1 + alpha*K) = hbar^2 k^2 / (2*mass). Model calculations use gap = 1.
The material inputs for gallium nitride are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize


def lattice_mean_fraction(masses, radius):
    """Mean K/Kmax over equally weighted momentum-lattice points."""
    axes = []
    for mass in masses:
        limit = int(np.ceil(radius * np.sqrt(mass)))
        axes.append(np.arange(-limit, limit + 1)**2 / mass)
    energy = (axes[0][:, None, None] + axes[1][None, :, None]
              + axes[2][None, None, :])
    return energy[energy <= radius**2].mean() / radius**2


def kinetic(momentum, carrier):
    """Kinetic energy for carrier = (mass, alpha), with hbar = 1."""
    mass, alpha = carrier
    parabolic = np.dot(momentum, momentum) / (2 * mass)
    return 2 * parabolic / (1 + np.sqrt(1 + 4 * alpha * parabolic))


def momentum_at(energy, carrier):
    mass, alpha = carrier
    return np.sqrt(2 * mass * energy * (1 + alpha * energy))


def ionization_threshold(primary, partner):
    """Least primary energy, by search over all final momenta; gap = 1."""
    def excess(energy):
        k_initial = momentum_at(energy, primary)
        total_momentum = np.array([k_initial, 0.0, 0.0])

        def final_kinetic(free):
            first, second = free[:3], free[3:]
            third = total_momentum - first - second
            return (kinetic(first, primary) + kinetic(second, primary)
                    + kinetic(third, partner))

        start = k_initial * np.array([0.2, 0.1, 0.0, 0.1, -0.1, 0.05])
        return energy - 1 - minimize(final_kinetic, start, method="BFGS").fun

    return brentq(excess, 1.0, 10.0, xtol=1e-7)


def filled_band_mean(cutoff, carrier):
    """Mean kinetic energy for uniform filling of a momentum sphere."""
    k_max = momentum_at(cutoff, carrier)
    top = quad(lambda k: k**2 * kinetic(np.array([k]), carrier), 0, k_max)[0]
    return top / (k_max**3 / 3)


def random_cascade(start_energy, primaries, cutoff, rng):
    """Split energy by three parabolic densities of states; gap = 1."""
    active = np.full(primaries, float(start_energy))
    residual, pairs = [], 0
    while active.size:
        can_ionize = active > cutoff
        residual.append(active[~can_ionize])
        parents = active[can_ionize]
        pairs += parents.size
        if parents.size == 0:
            break
        shares = rng.dirichlet([1.5, 1.5, 1.5], size=parents.size)
        active = ((parents - 1)[:, None] * shares).ravel()
    return start_energy * primaries / pairs, np.concatenate(residual).mean()


# Uniform filling, tested by direct sums over momentum states.
fraction_iso = lattice_mean_fraction((1.0, 1.0, 1.0), 60.0)
fraction_aniso = lattice_mean_fraction((1.0, 0.7, 1.6), 60.0)
assert abs(fraction_iso - 3 / 5) < 2e-3      # finite-lattice surface error
assert abs(fraction_aniso - 3 / 5) < 2e-3
cutoff_ratio = 1.5
pair_ratio_lattice = 1 + 2 * cutoff_ratio * fraction_iso
pair_ratio = 14 / 5
assert abs(pair_ratio_lattice - pair_ratio) < 6e-3
flat_energy_mean = quad(lambda e: e, 0, cutoff_ratio)[0] / cutoff_ratio
pair_ratio_flat = 1 + 2 * flat_energy_mean
assert abs(pair_ratio_flat - 2.5) < 1e-10

# Thresholds, tested by unconstrained minimization in three dimensions.
for m_e, m_h in ((1.0, 1.0), (0.2, 1.0), (0.6, 0.9)):
    electron, hole = (m_e, 0.0), (m_h, 0.0)
    th_e = ionization_threshold(electron, hole)
    th_h = ionization_threshold(hole, electron)
    assert abs(th_e - (2 * m_e + m_h) / (m_e + m_h)) < 1e-4
    assert abs(th_h - (2 * m_h + m_e) / (m_e + m_h)) < 1e-4
    unequal_ratio = (1 + filled_band_mean(th_e, electron)
                     + filled_band_mean(th_h, hole))
    assert abs(unequal_ratio - pair_ratio) < 2e-4
    if m_e == m_h:
        equal_threshold = th_e
        assert abs(equal_threshold - cutoff_ratio) < 1e-4
    if m_e == 0.2:
        gan_th_e, gan_th_h, gan_unequal_ratio = th_e, th_h, unequal_ratio

# Pair counting tests the large-cascade energy balance.
cascade_start = 500.0
cascade_ratio, cascade_residual = random_cascade(
    cascade_start, 200, cutoff_ratio, np.random.default_rng(7))
balance_ratio = 1 + 2 * cascade_residual
assert abs(cascade_ratio - balance_ratio) < 0.01  # one extra carrier

# Worked example: rough gallium nitride inputs.
gap = 3.4                    # eV
mass_e, mass_h = 0.2, 1.0
phonon = 0.09                # eV
phonons_per_pair = 8         # assumed
deposited = 1.0e6            # eV
cutoff = cutoff_ratio * gap
residual = 3 / 5 * cutoff
pair_energy = pair_ratio * gap
pairs = deposited / pair_energy
charge_fc = pairs * const.e * 1e15
phonon_loss = phonons_per_pair * phonon

# Nonparabolic conduction band, with both thresholds recomputed.
alpha_ev = 0.2               # 1/eV, rough
kane_electron = (mass_e, alpha_ev * gap)
plain_hole = (mass_h, 0.0)
kane_th_e = ionization_threshold(kane_electron, plain_hole)
kane_th_h = ionization_threshold(plain_hole, kane_electron)
kane_pair = gap * (1 + filled_band_mean(kane_th_e, kane_electron)
                   + filled_band_mean(kane_th_h, plain_hole))

# Temperature, electric field, occupation and Brillouin-zone size.
gap_slope = -0.5e-3          # eV/K, rough
temp_low, temp_high = 300.0, 450.0
thermal_shift = pair_ratio * gap_slope * (temp_high - temp_low)
field, path = 1.0, 10.0      # MV/cm, nm
field_gain = field * 1e8 * path * 1e-9


def wave_number(energy_ev, mass):
    return np.sqrt(2 * mass * const.m_e * energy_ev * const.e) / const.hbar


k_e, k_h = wave_number(cutoff, mass_e), wave_number(cutoff, mass_h)
track_density = 1e18         # cm^-3, assumed
full_density = k_e**3 / (3 * np.pi**2) * 1e-6
occupation = track_density / full_density
lattice_a, lattice_c = 0.32e-9, 0.52e-9  # m, rough
cell_volume = np.sqrt(3) / 2 * lattice_a**2 * lattice_c
zone_radius = (6 * np.pi**2 / cell_volume)**(1 / 3)

print("MODEL TESTS")
print(f"mean K/Kmax, isotropic lattice sum: {fraction_iso:.4f}")
print(f"mean K/Kmax, ellipsoidal lattice sum: {fraction_aniso:.4f}")
print(f"pair energy from lattice sum: {pair_ratio_lattice:.4f} gaps")
print(f"pair energy from formula: {pair_ratio:.4f} gaps")
print(f"pair energy if uniform in energy: {pair_ratio_flat:.4f} gaps")
print(f"threshold, equal masses: {equal_threshold:.4f} gaps")
print(f"electron threshold, masses 0.2 and 1: {gan_th_e:.4f} gaps")
print(f"hole threshold, masses 0.2 and 1: {gan_th_h:.4f} gaps")
print(f"pair energy, those thresholds: {gan_unequal_ratio:.4f} gaps")
print(f"random cascade, primary energy: {cascade_start:.0f} gaps")
print(f"random cascade, mean residual: {cascade_residual:.3f} gaps")
print(f"random cascade, energy per pair: {cascade_ratio:.3f} gaps")
print(f"random cascade, 1 + 2*residual: {balance_ratio:.3f} gaps")
print("GALLIUM NITRIDE EXAMPLE, ROUGH INPUTS")
print(f"gap: {gap:.2f} eV")
print(f"electron mass: {mass_e:.2f} free-electron masses")
print(f"hole mass: {mass_h:.2f} free-electron masses")
print(f"kinetic-energy cutoff: {cutoff:.2f} eV")
print(f"mean residual energy per carrier: {residual:.2f} eV")
print(f"mean pair-creation energy: {pair_energy:.2f} eV")
print(f"deposited energy: {deposited / 1e6:.2f} MeV")
print(f"pairs created: {pairs:.3e}")
print(f"generated charge of one sign: {charge_fc:.2f} fC")
print("SIZE OF NEGLECTED EFFECTS")
print(f"optical phonon energy: {phonon:.3f} eV")
print(f"assumed phonons per pair: {phonons_per_pair:d}")
print(f"phonon loss per pair: {phonon_loss:.2f} eV")
print(f"pair energy with phonon loss: {pair_energy + phonon_loss:.2f} eV")
print(f"nonparabolicity alpha: {alpha_ev:.2f} 1/eV")
print(f"nonparabolic electron threshold: {kane_th_e * gap:.2f} eV")
print(f"nonparabolic-case hole threshold: {kane_th_h * gap:.2f} eV")
print(f"nonparabolic pair energy: {kane_pair:.2f} eV")
print(f"random-cascade pair energy: {cascade_ratio * gap:.2f} eV")
print(f"gap slope: {gap_slope * 1e3:.2f} meV/K")
print(f"temperatures: {temp_low:.0f} and {temp_high:.0f} K")
print(f"pair-energy shift on heating: {thermal_shift:.2f} eV")
print(f"electric field: {field:.1f} MV/cm")
print(f"assumed net path along electric force: {path:.0f} nm")
print(f"energy gain of a carrier over that net path: {field_gain:.2f} eV")
print(f"assumed track pair density: {track_density:.1e} cm^-3")
print(f"electron density at full filling: {full_density:.2e} cm^-3")
print(f"mean electron-state occupation: {occupation:.1e}")
print(f"lattice constant a: {lattice_a * 1e9:.2f} nm")
print(f"lattice constant c: {lattice_c * 1e9:.2f} nm")
print(f"electron wave number at cutoff: {k_e * 1e-9:.2f} 1/nm")
print(f"hole wave number at cutoff: {k_h * 1e-9:.2f} 1/nm")
print(f"zone-boundary wave number along c: {np.pi / lattice_c * 1e-9:.2f} 1/nm")
print(f"radius of sphere with zone volume: {zone_radius * 1e-9:.2f} 1/nm")
print("no test failed")
```

Printed output:

```
MODEL TESTS
mean K/Kmax, isotropic lattice sum: 0.5997
mean K/Kmax, ellipsoidal lattice sum: 0.5999
pair energy from lattice sum: 2.7991 gaps
pair energy from formula: 2.8000 gaps
pair energy if uniform in energy: 2.5000 gaps
threshold, equal masses: 1.5000 gaps
electron threshold, masses 0.2 and 1: 1.1667 gaps
hole threshold, masses 0.2 and 1: 1.8333 gaps
pair energy, those thresholds: 2.8000 gaps
random cascade, primary energy: 500 gaps
random cascade, mean residual: 0.529 gaps
random cascade, energy per pair: 2.060 gaps
random cascade, 1 + 2*residual: 2.057 gaps
GALLIUM NITRIDE EXAMPLE, ROUGH INPUTS
gap: 3.40 eV
electron mass: 0.20 free-electron masses
hole mass: 1.00 free-electron masses
kinetic-energy cutoff: 5.10 eV
mean residual energy per carrier: 3.06 eV
mean pair-creation energy: 9.52 eV
deposited energy: 1.00 MeV
pairs created: 1.050e+05
generated charge of one sign: 16.83 fC
SIZE OF NEGLECTED EFFECTS
optical phonon energy: 0.090 eV
assumed phonons per pair: 8
phonon loss per pair: 0.72 eV
pair energy with phonon loss: 10.24 eV
nonparabolicity alpha: 0.20 1/eV
nonparabolic electron threshold: 4.68 eV
nonparabolic-case hole threshold: 6.21 eV
nonparabolic pair energy: 10.30 eV
random-cascade pair energy: 7.00 eV
gap slope: -0.50 meV/K
temperatures: 300 and 450 K
pair-energy shift on heating: -0.21 eV
electric field: 1.0 MV/cm
assumed net path along electric force: 10 nm
energy gain of a carrier over that net path: 1.00 eV
assumed track pair density: 1.0e+18 cm^-3
electron density at full filling: 4.68e+21 cm^-3
mean electron-state occupation: 2.1e-04
lattice constant a: 0.32 nm
lattice constant c: 0.52 nm
electron wave number at cutoff: 5.17 1/nm
hole wave number at cutoff: 11.57 1/nm
zone-boundary wave number along c: 6.04 1/nm
radius of sphere with zone volume: 10.87 1/nm
no test failed
```
